# Conductivity from a Symmetric Collision Matrix by Projected Conjugate Gradients: test program

```python
"""
Result under test: for elastic scattering on a Fermi surface the conductivity is
    sigma = e^2 N_F b.(A^+)b,
where A^+ is the pseudoinverse of the symmetric collision matrix
    A_ij = delta_ij sum_l w_l W_il - sqrt(w_i w_j) W_ij,   b_i = sqrt(w_i) v_i.
A has the particle-conservation null vector s_i = sqrt(w_i). Conjugate gradients
with s projected out must reproduce the dense spectral sum.
Symbols: w = share of the density of states, W = scattering rate function (1/fs),
v = velocity (nm/fs), N_F = density of states, both spins (1/(eV nm^3)).
Model: half-filled fcc nearest-neighbour s band, screened acoustic phonons.
Units inside the program: nm, fs, eV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

E_CHARGE = const.e
HBAR = const.hbar / const.e * 1e15          # eV fs
K_B = const.k / const.e                     # eV/K

lattice = 0.361                             # nm
hopping = 0.75                              # eV
coupling = 4.0                              # eV, deformation coupling at q = 0
mass_density = 8.9e3                        # kg/m^3
sound_speed = 4.7e3                         # m/s
temperature = 300.0                         # K
hot_temperature = 378.0                     # K
line_width = 20.0                           # nm
grain_size = 20.0                           # nm
grain_reflection = 0.2
stress_screening = 4.0                      # 1/nm, artificial forward scattering
main_mesh, fine_mesh = 8, 10

stiffness = mass_density * sound_speed**2 / E_CHARGE * 1e-27   # eV/nm^3
sound_nm_fs = sound_speed * 1e-6
cell_volume = lattice**3 / 4
reciprocal = 2 * np.pi / lattice * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
generic_shift = np.array([0.137, 0.291, 0.433])


def band_energy(k):
    c = np.cos(k * lattice / 2)
    return -4 * hopping * (c[..., 0] * c[..., 1] + c[..., 1] * c[..., 2]
                           + c[..., 2] * c[..., 0])


def band_gradient(k):
    c, s = np.cos(k * lattice / 2), np.sin(k * lattice / 2)
    return 2 * hopping * lattice * s * (c.sum(axis=-1, keepdims=True) - c)


def move_to_surface(k, level):
    for _ in range(10):
        g = band_gradient(k)
        k = k + ((level - band_energy(k)) / (g**2).sum(axis=-1))[..., None] * g
    assert np.max(np.abs(band_energy(k) - level)) < 1e-9
    return k


def fermi_surface(n, level, shift=generic_shift):
    """Triangulate the surface energy = level with tetrahedra; return its states."""
    base = np.array(list(itertools.product(range(n), repeat=3)), float)
    triangles = []
    for order in itertools.permutations(range(3)):
        corner = np.zeros((4, 3))
        for m, axis in enumerate(order):
            corner[m + 1:, axis] += 1
        k = (base[:, None, :] + corner[None] + shift) / n @ reciprocal
        energy = band_energy(k)
        count = (energy < level).sum(axis=1)
        for cell in np.where((count > 0) & (count < 4))[0]:
            low = energy[cell] < level
            kl, kh = k[cell][low], k[cell][~low]
            el, eh = energy[cell][low], energy[cell][~low]

            def cut(i, j):
                return kl[i] + (kh[j] - kl[i]) * (level - el[i]) / (eh[j] - el[i])

            if len(kl) == 2:
                p = [cut(0, 0), cut(0, 1), cut(1, 1), cut(1, 0)]
                triangles += [[p[0], p[1], p[2]], [p[0], p[2], p[3]]]
            else:
                triangles.append([cut(i, j) for i in range(len(kl))
                                  for j in range(len(kh))])
    triangles = move_to_surface(np.array(triangles), level)
    area = 0.5 * np.linalg.norm(np.cross(triangles[:, 1] - triangles[:, 0],
                                         triangles[:, 2] - triangles[:, 0]), axis=1)
    k = move_to_surface(triangles.mean(axis=1), level)
    gradient = band_gradient(k)
    share = area / np.linalg.norm(gradient, axis=1) / (2 * np.pi)**3
    return {"k": k, "v": gradient / HBAR, "w": share / share.sum(),
            "dos": 2 * share.sum()}


def inelastic_factor(x):
    return (x / 2 / np.sinh(x / 2))**2


def rate_function(surface, temp, screening, inelastic=False):
    c = np.cos(surface["k"] * lattice / 2)
    s = np.sin(surface["k"] * lattice / 2)
    cx, cy, cz = [np.outer(c[:, m], c[:, m]) + np.outer(s[:, m], s[:, m])
                  for m in range(3)]
    q2 = np.maximum(4 / lattice**2 * (3 - cx * cy - cy * cz - cz * cx), 0)
    strength = (2 * np.pi / HBAR * surface["dos"] / 2 * coupling**2
                * K_B * temp / stiffness)
    rate = strength / (1 + q2 / screening**2)**2
    if inelastic:
        x = HBAR * sound_nm_fs * np.sqrt(q2) / (K_B * temp)
        rate *= inelastic_factor(np.maximum(x, 1e-5))
    return rate


def collision_matrix(rate, w):
    s = np.sqrt(w)
    matrix = -rate * np.outer(s, s)
    out_rate = rate @ w
    matrix[np.diag_indices_from(matrix)] += out_rate
    return matrix, out_rate


def conjugate_gradient(matrix, b, null=None, tol=1e-8, max_steps=400):
    """Return solution and history of (b.x, residual norm); null is projected out."""
    def project(u):
        return u if null is None else u - null * (null @ u)
    r = project(b)
    x, p, rr, history = np.zeros_like(b), r.copy(), r @ r, []
    for _ in range(max_steps):
        ap = project(matrix @ p)
        alpha = rr / (p @ ap)
        x = x + alpha * p
        r = project(r - alpha * ap)
        new = r @ r
        history.append((b @ x, np.sqrt(new)))
        if new <= tol**2 * (b @ b):
            break
        p, rr = r + new / rr * p, new
    return project(x), np.array(history)


def to_si(surface, vx):
    """Convert N_F * (nm^2/fs) to S/m."""
    return E_CHARGE * 1e24 * surface["dos"] * vx


def solve_sigma(surface, rate, axis=0):
    s = np.sqrt(surface["w"])
    matrix, _ = collision_matrix(rate, surface["w"])
    b = s * surface["v"][:, axis]
    x, _ = conjugate_gradient(matrix, b, s)
    return to_si(surface, b @ x)


def dense_check(matrix, b, s):
    """Spectral sum without the null mode, checked against projected CG."""
    lam, u = np.linalg.eigh(matrix)
    assert abs(lam[0]) < 1e-12 * lam[-1] and lam[1] > 1e-6 * lam[-1]
    assert abs(abs(u[:, 0] @ s) - 1) < 1e-9
    dense = np.sum((u[:, 1:].T @ b)**2 / lam[1:])
    x, history = conjugate_gradient(matrix, b, s)
    assert abs(b @ x / dense - 1) < 1e-10
    root = np.sqrt(lam[-1] / lam[1])
    shrink = (root - 1) / (root + 1)
    error = dense - history[:, 0]
    steps = np.arange(1, len(error) + 1)
    slack = 1e-11 * dense
    assert np.all(error > -slack) and np.all(np.diff(history[:, 0]) > -slack)
    assert np.all(error <= 4 * shrink**(2 * steps) * dense + slack)
    assert np.all(error <= history[:, 1]**2 / lam[1] * (1 + 1e-6) + slack)
    return dense, lam, history


# Fermi level and independent Brillouin-zone sums
m = 80
axis_points = (np.arange(m) + 0.5) / m
zone = np.stack(np.meshgrid(*[axis_points] * 3, indexing="ij"), -1).reshape(-1, 3)
zone = zone @ reciprocal
zone_energy = band_energy(zone)
fermi_level = np.median(zone_energy)
window = 0.2
dos_zone = 2 * np.mean(np.abs(zone_energy - fermi_level) < window) / (2 * window * cell_volume)
cz = np.cos(zone * lattice / 2)
curvature = hopping * lattice**2 * cz[:, 0] * (cz[:, 1] + cz[:, 2])
drude_zone = 2 * np.mean(curvature * (zone_energy < fermi_level)) / cell_volume
level_L = band_energy(np.full(3, np.pi / lattice))
band_bottom = band_energy(np.zeros(3))

surface = fermi_surface(main_mesh, fermi_level)
w, v, dos = surface["w"], surface["v"], surface["dos"]
s = np.sqrt(w)
b = s * v[:, 0]
drude_surface = dos * np.sum(w * v[:, 0]**2) * HBAR**2
assert abs(dos / dos_zone - 1) < 0.04              # linear facets, finite window
assert abs(drude_surface / drude_zone - 1) < 0.04  # linear facets

# Constant rate: full solution must give the Drude law from occupied-state masses
test_rate = 0.02
sigma_constant = solve_sigma(surface, np.full((len(w), len(w)), test_rate))
sigma_drude = E_CHARGE * 1e24 * drude_zone / HBAR**2 / test_rate
assert abs(sigma_constant / sigma_drude - 1) < 0.04

# Main calculation
screening = np.sqrt(E_CHARGE / const.epsilon_0 * 1e9 * dos)
rate = rate_function(surface, temperature, screening)
matrix, out_rate = collision_matrix(rate, w)
dense, lam, history = dense_check(matrix, b, s)
solution, _ = conjugate_gradient(matrix, b, s)
sigma = to_si(surface, b @ solution)
sigma_dense = to_si(surface, dense)
out_ratio = np.sum(b**2 / out_rate) / dense

# The physical equation and the one-parameter trial, from pair sums
path = solution / s
balance = (rate * (path[:, None] - path[None, :])) @ w
source = v[:, 0] - np.sum(w * v[:, 0])
assert np.sqrt(np.sum(w * (balance - source)**2)) < 1e-6 * np.linalg.norm(b)
pair_form = 0.5 * np.sum(np.outer(w, w) * rate * (source[:, None] - source[None, :])**2)
trial = np.sum(w * source**2)**2 / pair_form
assert abs(history[0, 0] / trial - 1) < 1e-10

# Why the projection is needed
overlap = abs(s @ b) / np.linalg.norm(b)
symmetric = fermi_surface(main_mesh, fermi_level, np.zeros(3))
mean_v = abs(np.sum(symmetric["w"] * symmetric["v"][:, 0]))
overlap_symmetric = mean_v / np.sqrt(np.sum(symmetric["w"] * symmetric["v"][:, 0]**2))
assert overlap_symmetric < 1e-9 < overlap
_, plain = conjugate_gradient(matrix, b, None, max_steps=60)
plain_error = np.abs(plain[:, 0] / dense - 1)
runaway = next(i for i, err in enumerate(plain_error) if err > 1)
assert np.min(plain[:runaway, 1]) > 0.999 * abs(s @ b)
b_once = b - s * (s @ b)
x_once, _ = conjugate_gradient(matrix, b_once)
assert abs(b_once @ x_once / dense - 1) < 1e-10

# Strong forward scattering as a harder case
matrix_f, out_f = collision_matrix(rate_function(surface, temperature, stress_screening), w)
dense_f, lam_f, history_f = dense_check(matrix_f, b, s)
out_ratio_f = np.sum(b**2 / out_f) / dense_f
assert out_ratio_f < out_ratio and len(history_f) > len(history)

# Mesh dependence; the remaining discretization error of sigma is larger, about 1 %
by_axis = np.array([solve_sigma(surface, rate, axis) for axis in range(3)])
spread = np.ptp(by_axis) / by_axis.mean()
fine = fermi_surface(fine_mesh, fermi_level)
sigma_fine = solve_sigma(fine, rate_function(fine, temperature, screening))
assert spread < 0.05 and abs(sigma_fine / sigma - 1) < 0.05

# Phonon energy exchange, for a path independent of energy:
# closed factor against thermal quadrature (energies in kT)
for x in (0.5, 1.5, 3.0):
    overlap_integral = quad(lambda e: 1 / (1 + np.exp(e)) / (1 + np.exp(-e - x)), -45, 45)[0]
    assert abs(x / np.expm1(x) * overlap_integral - inelastic_factor(x)) < 1e-7
sigma_inelastic = solve_sigma(surface, rate_function(surface, temperature, screening, True))
sigma_hot = solve_sigma(surface, rate_function(surface, hot_temperature, screening, True))

# Thermal smearing by the Sommerfeld correction at fixed chemical potential;
# on this coarse mesh only the order of magnitude is reliable
step = 0.3
shells = []
for level in (fermi_level - step, fermi_level + step):
    shell = fermi_surface(main_mesh, level)
    shells.append(solve_sigma(shell, rate_function(shell, temperature, screening)))
second = (shells[0] + shells[1] - 2 * sigma) / step**2
smearing = np.pi**2 / 6 * (K_B * temperature)**2 * second / sigma


# Walls and grain boundaries, one effective relaxation time; local shifts of the
# chemical potential are neglected, so the grain estimate is for small reflection
def boundary_factor(delta, memory):
    decay = np.exp(-delta)
    return 1 - (1 - memory) * (1 - decay) / (delta * (1 - memory * decay))


for delta, memory in ((0.6, 0.6), (1.7, 0.0)):
    u, n_steps = 0.0, 1000
    h = delta / n_steps
    for _ in range(60):
        u, total = memory * u, 0.0
        for _ in range(n_steps):
            new = (u * (1 - h / 2) + h) / (1 + h / 2)
            total += 0.5 * (u + new) / n_steps
            u = new
    assert abs(total - boundary_factor(delta, memory)) < 1e-5

v2 = np.sum(w * v[:, 0]**2)
tau = dense / v2
v_rms = np.sqrt(np.sum(w * (v**2).sum(axis=1)))
wall_delta = line_width / np.maximum(np.abs(v[:, 2]) * tau, 1e-9)
grain_delta = grain_size / np.maximum(np.abs(v[:, 0]) * tau, 1e-9)
wall_ratio = np.sum(w * v[:, 0]**2 * boundary_factor(wall_delta, 0.0)) / v2
grain_ratio = np.sum(w * v[:, 0]**2
                     * boundary_factor(grain_delta, 1 - 2 * grain_reflection)) / v2

print(f"lattice constant {lattice} nm, hopping {hopping} eV, coupling {coupling} eV")
print(f"density {mass_density:.0f} kg/m^3, sound speed {sound_speed:.0f} m/s, T {temperature:.0f} K")
print(f"stiffness rho c^2: {stiffness:.1f} eV/nm^3; kT: {K_B * temperature:.5f} eV")
print(f"Fermi level above band bottom: {fermi_level - band_bottom:.3f} eV")
print(f"Fermi level above the L point: {fermi_level - level_L:.3f} eV")
print(f"density of states, surface: {dos:.3f} 1/(eV nm^3)")
print(f"density of states, zone count: {dos_zone:.3f} 1/(eV nm^3)")
print(f"Drude weight N_F hbar^2 <vx^2>, surface: {drude_surface:.3f} eV/nm")
print(f"Drude weight, occupied-state sum: {drude_zone:.3f} eV/nm")
print(f"rms Fermi speed: {v_rms:.4f} nm/fs")
print(f"screening wave number: {screening:.3f} 1/nm")
print(f"mesh {main_mesh}: number of states {len(w)}")
print(f"out-scattering rate min, mean, max: {out_rate.min():.5f} {w @ out_rate:.5f} {out_rate.max():.5f} 1/fs")
print(f"null eigenvalue / largest: {abs(lam[0]) / lam[-1]:.1e}")
print(f"lowest nonzero, largest eigenvalue: {lam[1]:.5f} {lam[-1]:.5f} 1/fs")
print(f"condition number without null mode: {lam[-1] / lam[1]:.3f}")
for i, (value, residual) in enumerate(history[:6]):
    print(f"CG step {i + 1}: 1 - sigma_k/sigma = {1 - value / dense:.2e}, "
          f"|r|/|b| = {residual / np.linalg.norm(b):.2e}")
print(f"CG steps to relative residual 1e-8: {len(history)}")
print(f"conductivity, projected CG: {sigma:.8e} S/m")
print(f"conductivity, dense diagonalization: {sigma_dense:.8e} S/m")
print(f"relative difference CG - dense: {abs(sigma / sigma_dense - 1):.1e}")
print(f"resistivity: {1e8 / sigma:.4f} microohm cm")
print(f"out-scattering approximation / full conductivity: {out_ratio:.4f}")
print(f"effective relaxation time: {tau:.2f} fs; mean free path: {v_rms * tau:.2f} nm")
print(f"null component |s.b|/|b|, shifted mesh: {overlap:.2e}")
print(f"null component |s.b|/|b|, symmetric mesh: {overlap_symmetric:.1e}")
print(f"unprojected CG, best relative error: {plain_error[:runaway].min():.1e} "
      f"at step {np.argmin(plain_error[:runaway]) + 1}")
print(f"unprojected CG, relative error {plain_error[runaway]:.1e} at step {runaway + 1}")
print(f"forward case, screening {stress_screening} 1/nm: condition number {lam_f[-1] / lam_f[1]:.2f}")
print(f"forward case: CG steps {len(history_f)}, out-scattering/full {out_ratio_f:.4f}")
print(f"spread of conductivity over cubic axes: {100 * spread:.3f} %")
print(f"mesh {fine_mesh}: states {len(fine['w'])}, conductivity change {100 * (sigma_fine / sigma - 1):.3f} %")
print(f"largest phonon energy: {1e3 * HBAR * sound_nm_fs * 4 / lattice:.2f} meV")
print(f"phonon energy exchange changes resistivity by {100 * (sigma / sigma_inelastic - 1):.2f} %")
print(f"thermal smearing changes conductivity by {100 * smearing:.3f} %")
print(f"resistivity with energy exchange, {temperature:.0f} K: {1e8 / sigma_inelastic:.4f} microohm cm")
print(f"resistivity with energy exchange, {hot_temperature:.0f} K: {1e8 / sigma_hot:.4f} microohm cm")
print(f"current along x, diffuse walls normal to z, {line_width:.0f} nm apart: resistivity times {1 / wall_ratio:.3f}")
print(f"grains {grain_size:.0f} nm, reflection {grain_reflection}: resistivity times {1 / grain_ratio:.3f}")
print("all tests passed")
```

Output:

```
lattice constant 0.361 nm, hopping 0.75 eV, coupling 4.0 eV
density 8900 kg/m^3, sound speed 4700 m/s, T 300 K
stiffness rho c^2: 1227.1 eV/nm^3; kT: 0.02585 eV
Fermi level above band bottom: 9.686 eV
Fermi level above the L point: 0.686 eV
density of states, surface: 29.974 1/(eV nm^3)
density of states, zone count: 29.512 1/(eV nm^3)
Drude weight N_F hbar^2 <vx^2>, surface: 3.649 eV/nm
Drude weight, occupied-state sum: 3.625 eV/nm
rms Fermi speed: 0.9181 nm/fs
screening wave number: 23.289 1/nm
mesh 8: number of states 1440
out-scattering rate min, mean, max: 0.03545 0.03555 0.03560 1/fs
null eigenvalue / largest: 5.4e-16
lowest nonzero, largest eigenvalue: 0.03401 0.03560 1/fs
condition number without null mode: 1.047
CG step 1: 1 - sigma_k/sigma = 1.04e-06, |r|/|b| = 1.03e-03
CG step 2: 1 - sigma_k/sigma = 7.28e-12, |r|/|b| = 2.70e-06
CG step 3: 1 - sigma_k/sigma = 1.55e-15, |r|/|b| = 4.97e-08
CG step 4: 1 - sigma_k/sigma = -1.11e-15, |r|/|b| = 5.38e-10
CG steps to relative residual 1e-8: 4
conductivity, projected CG: 3.88682715e+07 S/m
conductivity, dense diagonalization: 3.88682715e+07 S/m
relative difference CG - dense: 1.1e-15
resistivity: 2.5728 microohm cm
out-scattering approximation / full conductivity: 0.9773
effective relaxation time: 28.80 fs; mean free path: 26.44 nm
null component |s.b|/|b|, shifted mesh: 1.35e-03
null component |s.b|/|b|, symmetric mesh: 1.9e-17
unprojected CG, best relative error: 2.6e-06 at step 1
unprojected CG, relative error 1.4e+03 at step 4
forward case, screening 4.0 1/nm: condition number 2.39
forward case: CG steps 11, out-scattering/full 0.6099
spread of conductivity over cubic axes: 0.078 %
mesh 10: states 2220, conductivity change 0.171 %
largest phonon energy: 34.28 meV
phonon energy exchange changes resistivity by -10.72 %
thermal smearing changes conductivity by -0.030 %
resistivity with energy exchange, 300 K: 2.2969 microohm cm
resistivity with energy exchange, 378 K: 3.0170 microohm cm
current along x, diffuse walls normal to z, 20 nm apart: resistivity times 1.294
grains 20 nm, reflection 0.2: resistivity times 1.591
all tests passed
```
